# Core-valence separation: neglected coupling, second-order error and size reduction: test program

```python
# Core-valence separation (CVS) drops the block V coupling core-excited
# configurations to all others. Result under test: the omitted level shift is
#   delta_n = sum_m |<m|V|x_n>|^2 / (Omega_n - Omega_m)   to second order,
# x_n, Omega_n: eigenpair of the retained core block; m: states of other blocks.
# Also tested: a rigorous CIS bound and the size of the reduced spaces.
# o, v, c: numbers of occupied, virtual and core spatial orbitals.
# Energies are in hartree (Ha), small shifts in millihartree (mHa).
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from pyscf import gto, scf, ao2mo
from pyscf.fci import direct_spin1, cistring

EV = physical_constants["Hartree energy in eV"][0]


def follow(matrix, reference):
    """Level with most reference weight; degenerate states are grouped."""
    energy, vectors = np.linalg.eigh(matrix)
    weight = (reference @ vectors) ** 2
    close = np.abs(energy[:, None] - energy[None, :]) < 1e-6
    grouped = close.astype(float) @ weight
    k = int(np.argmax(grouped))
    space = vectors[:, close[k]]
    state = space @ (space.T @ reference)
    return energy[k], state / np.linalg.norm(state), grouped[k]


def second_order(coupled_vector, other_block, level):
    """Perturbation sum and smallest distance to a coupled state."""
    energy, vectors = np.linalg.eigh(other_block)
    amplitude = vectors.T @ coupled_vector
    active = np.abs(amplitude) > 1e-6
    gap = np.min(np.abs(level - energy[active]))
    return np.sum(amplitude[active] ** 2 / (level - energy[active])), gap


def primitive_basis(symbol):
    shells = gto.basis.load("cc-pvdz", symbol)
    unique = sorted({(s[0], p[0]) for s in shells for p in s[1:]})
    return [[l, [exponent, 1.0]] for l, exponent in unique]


def singlet_cis(mf):
    coeff, eps = mf.mo_coeff, mf.mo_energy
    n, o = len(eps), mf.mol.nelectron // 2
    g = ao2mo.restore(1, ao2mo.kernel(mf.mol, coeff), n)
    a = 2 * g[:o, o:, :o, o:] - g[:o, :o, o:, o:].transpose(0, 2, 1, 3)
    dim = o * (n - o)
    a = a.reshape(dim, dim)
    return a + np.diag((eps[None, o:] - eps[:o, None]).ravel()), o, n - o


def valence_configurations(eps, o):
    """Orbital-energy costs of valence singles and spatial doubles."""
    single = (eps[None, o:] - eps[1:o, None]).ravel()
    i, j = np.triu_indices(o - 1)
    a, b = np.triu_indices(len(eps) - o)
    holes = eps[1:o][i] + eps[1:o][j]
    particles = eps[o:][a] + eps[o:][b]
    return single, (particles[None, :] - holes[:, None]).ravel()


# ---------------- water: singles-only theory ----------------
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
x, z = bond * np.sin(half), bond * np.cos(half)
atoms = [("O", (0, 0, 0)), ("H", (x, 0, z)), ("H", (-x, 0, z))]
print(f"Water bond length: {bond:.2f} angstrom; angle: {angle:.1f} degrees")
bases = {"cc-pVDZ": "cc-pvdz",
         "uncontracted": {s: primitive_basis(s) for s in ("O", "H")}}
for name, basis in bases.items():
    mol = gto.M(atom=atoms, basis=basis, unit="Angstrom", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-11
    mf.kernel()
    assert mf.converged
    cis, o, v = singlet_cis(mf)
    core, coupling, valence = cis[:v, :v], cis[v:, :v], cis[v:, v:]
    core_e, core_x = np.linalg.eigh(core)
    valence_e = np.linalg.eigvalsh(valence)
    level, state = core_e[0], core_x[:, 0]
    vector = coupling @ state
    estimate, gap = second_order(vector, valence, level)
    full_level, _, weight = follow(cis, np.r_[state, np.zeros(len(valence))])
    shift = full_level - level
    single, double = valence_configurations(mf.mo_energy, o)
    edge = mf.mo_energy[o] - mf.mo_energy[0]
    print(f"{name}: occupied {o}, virtual {v}, singles {o*v}, core singles {v}")
    print(f"{name}: lowest CVS core level {level:.6f} Ha = {level*EV:.3f} eV")
    print(f"{name}: full CIS core level {full_level:.6f} Ha")
    print(f"{name}: full minus CVS {1e3*shift:.5f} mHa = {shift*EV:.6f} eV")
    print(f"{name}: second-order shift {1e3*estimate:.5f} mHa")
    print(f"{name}: squared coupling {vector @ vector:.6f} Ha^2")
    print(f"{name}: nearest coupled valence level {gap:.4f} Ha away")
    print(f"{name}: CVS-state weight in full state {weight:.7f}")
    print(f"{name}: highest valence CIS level {valence_e[-1]:.4f} Ha")
    print(f"{name}: valence CIS levels below core level "
          f"{np.sum(valence_e < level)}")
    print(f"{name}: orbital-energy edge {edge:.4f} Ha; valence singles above "
          f"{np.sum(single > edge)}, spatial doubles above {np.sum(double > edge)}")
    print(f"{name}: spatial valence doubles within 0.5 Ha of edge "
          f"{np.sum(np.abs(double - edge) < 0.5)}")
    if name == "cc-pVDZ":
        td = mf.TDA()
        td.nstates = 3
        td.kernel()
        full_e = np.linalg.eigvalsh(cis)
        assert abs(np.min(td.e) - full_e[0]) < 1e-5
        assert valence_e[-1] < core_e[0]
        all_shifts = full_e[-v:] - core_e
        bound = np.linalg.norm(coupling, 2) ** 2 / (core_e[0] - valence_e[-1])
        assert np.min(all_shifts) > -1e-10
        assert np.max(all_shifts) <= bound + 1e-10
        assert abs(estimate - shift) < 0.02 * abs(shift)
        exact = full_e[-v]
        response = np.linalg.solve(exact * np.eye(len(valence)) - valence,
                                   coupling)
        effective = core + coupling.T @ response
        assert abs(np.linalg.eigvalsh(effective)[0] - exact) < 1e-9
        assert np.max(double) < edge
        print(f"{name}: largest core-level shift {1e3*max(all_shifts):.5f} mHa; "
              f"rigorous bound {1e3*bound:.5f} mHa")
        water_o, water_v = o, v
    else:
        assert np.min(single) < edge < np.max(single)
        assert np.min(double) < edge < np.max(double)

# ---------------- beryllium: full CI and core-hole sectors ----------------
s_shells = [s for s in gto.basis.load("6-31g", "Be") if s[0] == 0]
extra_s, p_exponent = (2.5, 10.0), 0.25
be_basis = s_shells + [[0, [a, 1.0]] for a in extra_s] + [[1, [p_exponent, 1.0]]]
be = gto.M(atom="Be 0 0 0", basis={"Be": be_basis}, verbose=0)
be_mf = scf.RHF(be)
be_mf.conv_tol = 1e-12
be_mf.kernel()
assert be_mf.converged
orbitals = be_mf.mo_coeff
norb = orbitals.shape[1]
p_rows = [k for k, label in enumerate(be.ao_labels())
          if "p" in label.split()[2]]
strings = [int(s) for s in cistring.make_strings(range(norb), 2)]
core_bit = np.array([s & 1 for s in strings])
core_count = (core_bit[:, None] + core_bit[None, :]).ravel()
sector = {k: np.flatnonzero(core_count == k) for k in (0, 1, 2)}


def full_ci_matrix(coeff):
    h = coeff.T @ be_mf.get_hcore() @ coeff
    eri = ao2mo.kernel(be, coeff)
    h2 = direct_spin1.absorb_h1e(h, eri, norb, (2, 2), 0.5)
    ns = len(strings)
    matrix = np.empty((ns * ns, ns * ns))
    for k in range(ns * ns):
        unit = np.zeros(ns * ns)
        unit[k] = 1.0
        column = direct_spin1.contract_2e(h2, unit.reshape(ns, ns), norb, (2, 2))
        matrix[:, k] = np.asarray(column).ravel()
    assert np.max(np.abs(matrix - matrix.T)) < 1e-9
    return (matrix + matrix.T) / 2


def core_state(matrix, coeff):
    """Singlet 1s->2p state inside the one-core-hole sector."""
    p = next(k for k in range(2, norb) if np.linalg.norm(coeff[p_rows, k]) > 0.5)
    ground, excited = strings.index(3), strings.index(2 | (1 << p))
    guess = np.zeros((len(strings), len(strings)))
    guess[ground, excited] = guess[excited, ground] = np.sqrt(0.5)
    one = sector[1]
    level, short, _ = follow(matrix[np.ix_(one, one)], guess.ravel()[one])
    state = np.zeros(len(matrix))
    state[one] = short
    parts = {}
    for k in (0, 2):
        rows = sector[k]
        parts[k] = second_order(matrix[rows] @ state,
                                matrix[np.ix_(rows, rows)], level)
    return level, state, parts


h_full = full_ci_matrix(orbitals)
strict, be_state, parts = core_state(h_full, orbitals)
same_sector = core_count[:, None] == core_count[None, :]
h_zero = np.where(same_sector, h_full, 0.0)
v_drop = h_full - h_zero
scale = 0.02
plus = follow(h_zero + scale * v_drop, be_state)[0]
minus = follow(h_zero - scale * v_drop, be_state)[0]
measured = (plus + minus - 2 * strict) / (2 * scale**2)
predicted = parts[0][0] + parts[2][0]
size = abs(parts[0][0]) + abs(parts[2][0])
assert abs(measured - predicted) < 0.02 * size
assert parts[0][0] < 0
full, _, full_weight = follow(h_full, be_state)
keep = np.flatnonzero(core_count < 2)
loose = follow(h_full[np.ix_(keep, keep)], be_state[keep])[0]
hf_vector = np.zeros((len(strings), len(strings)))
hf_vector[strings.index(3), strings.index(3)] = 1.0
ground_full = follow(h_full, hf_vector.ravel())[0]

# Relax the remaining 1s electron in the field of the doubly filled 2s shell.
h_mo = orbitals.T @ be_mf.get_hcore() @ orbitals
g_mo = ao2mo.restore(1, ao2mo.kernel(be, orbitals), norb)
field = h_mo + 2 * g_mo[:, :, 1, 1] - g_mo[:, 1, 1, :]
others = [k for k in range(norb) if k != 1]
_, rotation = np.linalg.eigh(field[np.ix_(others, others)])
rotated = orbitals[:, others] @ rotation
relaxed = np.column_stack((rotated[:, 0], orbitals[:, 1], rotated[:, 1:]))
_, _, relaxed_parts = core_state(full_ci_matrix(relaxed), relaxed)
assert abs(relaxed_parts[0][0]) < 0.5 * abs(parts[0][0])

print(f"Be basis: 6-31G s shells, extra s exponents {extra_s} bohr^-2, "
      f"p exponent {p_exponent} bohr^-2")
print(f"Be orbitals {norb}; determinants {len(h_full)}; with 0, 1, 2 core holes: "
      f"{len(sector[2])}, {len(sector[1])}, {len(sector[0])}")
print(f"Be full-CI ground energy: {ground_full:.6f} Ha")
print(f"Be core excitation, full CI: {full-ground_full:.6f} Ha = "
      f"{(full-ground_full)*EV:.3f} eV")
print(f"Be core excitation, strict CVS: {strict-ground_full:.6f} Ha")
print(f"Be core excitation, loose CVS: {loose-ground_full:.6f} Ha")
print(f"Be full minus strict: {1e3*(full-strict):.4f} mHa = "
      f"{(full-strict)*EV:.4f} eV")
print(f"Be full minus loose: {1e3*(full-loose):.4f} mHa = "
      f"{(full-loose)*EV:.4f} eV")
print(f"Be second-order valence part: {1e3*parts[2][0]:.4f} mHa")
print(f"Be second-order double-core-hole part: {1e3*parts[0][0]:.4f} mHa")
print(f"Be total second-order shift: {1e3*predicted:.4f} mHa")
print(f"Be coefficient from scaled coupling {scale}: {1e3*measured:.4f} mHa")
print(f"Be nearest coupled valence level: {parts[2][1]:.4f} Ha away")
print(f"Be nearest coupled double-core-hole level: {parts[0][1]:.4f} Ha away")
print(f"Be strict-state weight in full state: {full_weight:.6f}")
print(f"Be double-core-hole part with relaxed 1s: "
      f"{1e3*relaxed_parts[0][0]:.4f} mHa")


# ---------------- size of the excitation spaces ----------------
def double_counts(o, v, c):
    total = o*o*v*v + o*(o-1)*v*(v-1)//2
    one = c*(o-c)*v*(3*v-1)
    two = c*c*v*v + c*(c-1)*v*(v-1)//2
    return total, one, two


def enumerate_doubles(o, v, c):
    occupied = [(i, spin) for i in range(o) for spin in (0, 1)]
    virtual = [(a, spin) for a in range(v) for spin in (0, 1)]
    counts = [0, 0, 0]
    for i, j in combinations(occupied, 2):
        holes = int(i[0] < c) + int(j[0] < c)
        for a, b in combinations(virtual, 2):
            if i[1] + j[1] == a[1] + b[1]:
                counts[holes] += 1
    return sum(counts), counts[1], counts[2]


for case in ((water_o, water_v, 1), (6, 4, 2)):
    assert double_counts(*case) == enumerate_doubles(*case)
for o, v, c in ((water_o, water_v, 1), (50, 450, 1), (50, 450, 10)):
    total, one, two = double_counts(o, v, c)
    print(f"Count o={o}, v={v}, c={c}: singles {o*v} -> {c*v}, "
          f"factor {o/c:.2f}, cubed {(o/c)**3:.1f}")
    print(f"  doubles {total}; one core hole {one}; two core holes {two}")
    print(f"  doubles reduction: strict {total/one:.3f}, "
          f"loose {total/(one+two):.3f}; o/(2c) = {o/(2*c):.3f}")
print("PASS")
```

Printed output:

```
Water bond length: 0.96 angstrom; angle: 104.5 degrees
cc-pVDZ: occupied 5, virtual 19, singles 95, core singles 19
cc-pVDZ: lowest CVS core level 20.259579 Ha = 551.291 eV
cc-pVDZ: full CIS core level 20.259856 Ha
cc-pVDZ: full minus CVS 0.27702 mHa = 0.007538 eV
cc-pVDZ: second-order shift 0.27717 mHa
cc-pVDZ: squared coupling 0.004993 Ha^2
cc-pVDZ: nearest coupled valence level 15.6504 Ha away
cc-pVDZ: CVS-state weight in full state 0.9999844
cc-pVDZ: highest valence CIS level 4.8828 Ha
cc-pVDZ: valence CIS levels below core level 76
cc-pVDZ: orbital-energy edge 20.7360 Ha; valence singles above 0, spatial doubles above 0
cc-pVDZ: spatial valence doubles within 0.5 Ha of edge 0
cc-pVDZ: largest core-level shift 0.52346 mHa; rigorous bound 1.22272 mHa
uncontracted: occupied 5, virtual 35, singles 175, core singles 35
uncontracted: lowest CVS core level 20.252926 Ha = 551.110 eV
uncontracted: full CIS core level 20.253376 Ha
uncontracted: full minus CVS 0.44972 mHa = 0.012238 eV
uncontracted: second-order shift 0.45023 mHa
uncontracted: squared coupling 0.009580 Ha^2
uncontracted: nearest coupled valence level 1.9375 Ha away
uncontracted: CVS-state weight in full state 0.9999522
uncontracted: highest valence CIS level 22771.5981 Ha
uncontracted: valence CIS levels below core level 100
uncontracted: orbital-energy edge 20.7301 Ha; valence singles above 40, spatial doubles above 3083
uncontracted: spatial valence doubles within 0.5 Ha of edge 18
Be basis: 6-31G s shells, extra s exponents (2.5, 10.0) bohr^-2, p exponent 0.25 bohr^-2
Be orbitals 8; determinants 784; with 0, 1, 2 core holes: 49, 294, 441
Be full-CI ground energy: -14.617451 Ha
Be core excitation, full CI: 4.366808 Ha = 118.827 eV
Be core excitation, strict CVS: 4.400240 Ha
Be core excitation, loose CVS: 4.366495 Ha
Be full minus strict: -33.4317 mHa = -0.9097 eV
Be full minus loose: 0.3135 mHa = 0.0085 eV
Be second-order valence part: 0.2188 mHa
Be second-order double-core-hole part: -33.7180 mHa
Be total second-order shift: -33.4992 mHa
Be coefficient from scaled coupling 0.02: -33.4992 mHa
Be nearest coupled valence level: 3.6530 Ha away
Be nearest coupled double-core-hole level: 6.2097 Ha away
Be strict-state weight in full state: 0.996567
Be double-core-hole part with relaxed 1s: -1.3002 mHa
Count o=5, v=19, c=1: singles 95 -> 19, factor 5.00, cubed 125.0
  doubles 12445; one core hole 4256; two core holes 361
  doubles reduction: strict 2.924, loose 2.695; o/(2c) = 2.500
Count o=50, v=450, c=1: singles 22500 -> 450, factor 50.00, cubed 125000.0
  doubles 753761250; one core hole 29745450; two core holes 202500
  doubles reduction: strict 25.340, loose 25.169; o/(2c) = 25.000
Count o=50, v=450, c=10: singles 22500 -> 4500, factor 5.00, cubed 125.0
  doubles 753761250; one core hole 242820000; two core holes 29342250
  doubles reduction: strict 3.104, loose 2.770; o/(2c) = 2.500
PASS
```
